# Gradient coefficient and double-well barrier from an Ising domain wall

## Problem

A ferroelectric crystal contains a flat 180-degree domain wall. Its normal is $x$, and the polarization $P(x)$ points along $z$, in the plane of the wall. It changes from $-P_0$ on the left to $+P_0$ on the right by passing through zero, without rotating: this is an Ising wall. The wall has

- energy per area $\sigma=0.13\ \mathrm{J/m^2}$,
- profile $P=P_0\tanh(x/\xi)$ with $\xi=0.3\ \mathrm{nm}$,
- domain polarization $P_0=0.8\ \mathrm{C/m^2}$.

Assume that the energy density, measured from that of a uniform domain, is

$$
f=U(P)+\frac g2\left(\frac{dP}{dx}\right)^2,\qquad
U(P)=U_0\left(1-\frac{P^2}{P_0^2}\right)^2 .
$$

The quartic well $U$ vanishes at $P=\pm P_0$ and has height $U_0$ at $P=0$.

(a) Find the gradient coefficient $g$ and the barrier $U_0$.

(b) Find the field that would reverse a uniform domain in the same well, and the susceptibility of the domain.

(c) Judge how far the barrier depends on the quartic form, on the neglect of the lattice, and on the elastic state of the wall.

Two conventions affect the numbers. The gradient term carries a factor $1/2$; if it is written as $G(dP/dx)^2$, then $G=g/2$. The length $\xi$ is the scale inside the tanh, not the full width $2\xi$.

Since $P$ points along $z$ and varies only with $x$, its divergence is zero. The wall carries no bound charge and adds no depolarizing energy; any charge on the outer surfaces of the crystal is assumed to be compensated.

## A first estimate by scaling

Replace the profile by a straight ramp from $-P_0$ to $P_0$ over a width $w$. Charge the full barrier $U_0$ over this whole width. The slope is $2P_0/w$, so the energy per area is

$$
\sigma_{\rm est}(w)=U_0w+\frac g2\left(\frac{2P_0}{w}\right)^2w
=U_0w+\frac{2gP_0^2}{w}.
$$

The first term favours a thin wall and the second a thick one. Setting the derivative with respect to $w$ to zero gives

$$
U_0-\frac{2gP_0^2}{w^2}=0
\quad\Longrightarrow\quad w^2=\frac{2gP_0^2}{U_0}.
$$

The two terms are then equal, and $\sigma_{\rm est}=2U_0w$. To connect $w$ with the given length, match the ramp to the slope of the tanh at its centre: $2P_0/w=P_0/\xi$, hence $w=2\xi$. The estimates are

$$
U_0\approx\frac{\sigma}{4\xi}=\frac{0.13}{4(0.3\times10^{-9})}\ \mathrm{J/m^3}
\approx108\ \mathrm{MJ/m^3},
$$

$$
g=\frac{U_0w^2}{2P_0^2}=\frac{2U_0\xi^2}{P_0^2}\approx\frac{\sigma\xi}{2P_0^2}
\approx3.0\times10^{-11}\ \mathrm{J\,m^3/C^2}.
$$

The estimate shows which way the data act. At fixed $\sigma$, a thinner wall implies a higher barrier and a smaller gradient coefficient.

## Exact solution of the continuum model

### Profile

The wall minimizes $\int f\,dx$. The Euler–Lagrange equation is

$$
g\frac{d^2P}{dx^2}=\frac{dU}{dP}.
$$

Multiply by $dP/dx$. The left side becomes the derivative of $(g/2)(dP/dx)^2$ and the right side becomes $dU/dx$, so

$$
\frac g2\left(\frac{dP}{dx}\right)^2-U(P)=\text{constant}.
$$

Deep in either domain both terms vanish, so the constant is zero. At each point of the wall the gradient energy density therefore equals the local energy density. Taking the positive root, because $P$ rises with $x$,

$$
\frac{dP}{dx}=\sqrt{\frac{2U_0}{g}}\left(1-\frac{P^2}{P_0^2}\right).
$$

Separate the variables and place the origin where $P=0$:

$$
\int_0^P\frac{dP'}{1-P'^2/P_0^2}
=P_0\,\operatorname{artanh}\frac P{P_0}
=\sqrt{\frac{2U_0}{g}}\;x .
$$

This is $P=P_0\tanh(x/\xi)$ with

$$
\frac{P_0}{\xi}=\sqrt{\frac{2U_0}{g}},
\qquad\text{or}\qquad gP_0^2=2U_0\xi^2. \tag{1}
$$

### Energy and inversion

The two energy densities are equal, so $f=2U$. On the profile, $1-P^2/P_0^2=\operatorname{sech}^2(x/\xi)$, and

$$
\sigma=2U_0\int_{-\infty}^{\infty}\operatorname{sech}^4\frac x\xi\,dx .
$$

Substitute $t=\tanh(x/\xi)$. Then $dx=\xi\,dt/(1-t^2)$ and $\operatorname{sech}^4(x/\xi)=(1-t^2)^2$, which gives

$$
\sigma=2U_0\xi\int_{-1}^{1}(1-t^2)\,dt
=2U_0\xi\left(2-\frac23\right)=\frac83U_0\xi .
$$

Solving for $U_0$, and then using equation (1) for $g$,

$$
\boxed{U_0=\frac{3\sigma}{8\xi}},\qquad
\boxed{g=\frac{2U_0\xi^2}{P_0^2}=\frac{3\sigma\xi}{4P_0^2}} .
$$

For the given wall,

$$
U_0=\frac{3(0.13)}{8(0.3\times10^{-9})}\ \mathrm{J/m^3}
=162.5\ \mathrm{MJ/m^3},
$$

$$
g=\frac{3(0.13)(0.3\times10^{-9})}{4(0.8)^2}\ \mathrm{J\,m^3/C^2}
=4.57\times10^{-11}\ \mathrm{J\,m^3/C^2}.
$$

The barrier does not depend on $P_0$; the polarization enters only $g$. For small errors in the data,

$$
\frac{\delta U_0}{U_0}=\frac{\delta\sigma}{\sigma}-\frac{\delta\xi}{\xi},
\qquad
\frac{\delta g}{g}=\frac{\delta\sigma}{\sigma}+\frac{\delta\xi}{\xi}
-2\frac{\delta P_0}{P_0}.
$$

The definition of the length matters as much as its accuracy. If the quoted 0.3 nm were the full width $2\xi$, the barrier would double and $g$ would halve.

### Landau coefficients and the wide-wall limit

Expanding the square gives

$$
U=U_0-\frac{2U_0}{P_0^2}P^2+\frac{U_0}{P_0^4}P^4
\equiv U_0+\frac\alpha2P^2+\frac\beta4P^4,
$$

so that

$$
\alpha=-\frac{4U_0}{P_0^2}=-1.02\times10^9\ \mathrm{J\,m/C^2},\qquad
\beta=\frac{4U_0}{P_0^4}=1.59\times10^9\ \mathrm{J\,m^5/C^4}.
$$

Conversely, $P_0^2=|\alpha|/\beta$ and $U_0=\alpha^2/(4\beta)$. Inserting these in equation (1) gives

$$
\xi^2=\frac{gP_0^2}{2U_0}=\frac{2g}{|\alpha|}.
$$

Suppose that $\alpha$ approaches zero from below while $g$ and $\beta$ stay fixed, as in the mean-field description of a continuous transition. Then $\xi\propto|\alpha|^{-1/2}$, $U_0\propto\alpha^2$ and $\sigma\propto U_0\xi\propto|\alpha|^{3/2}$. The wall becomes wide compared with the lattice constant, which favours the continuum treatment. Mean-field theory itself can fail close to the transition, where fluctuations grow.

### Reversal field and susceptibility

A uniform field $E$ along $z$ adds $-EP$ to the energy density. With $p=P/P_0$, a uniform state obeys

$$
E=\frac{dU}{dP}=-\frac{4U_0}{P_0}\,p(1-p^2).
$$

A domain with $p>0$ opposes a negative field until $p(1-p^2)$ reaches its maximum. The condition $1-3p^2=0$ gives $p=1/\sqrt3$ and a maximum of $2/(3\sqrt3)$. The state loses stability at the field magnitude

$$
E_{\rm rev}=\frac{8U_0}{3\sqrt3\,P_0}
=1.54\times\frac{162.5\times10^6}{0.8}\ \mathrm{V/m}
\approx3.1\ \mathrm{MV/cm}.
$$

This holds for reversal in which the whole domain keeps one value of $P$. Nucleation and wall motion offer other paths, so it is not a prediction of a measured coercive field. A real sample may also suffer dielectric breakdown before a field of this size is reached.

For a weak field, the stiffness at the minimum is

$$
\left.\frac{d^2U}{dP^2}\right|_{P_0}
=-\frac{4U_0}{P_0^2}(1-3p^2)\Big|_{p=1}
=\frac{8U_0}{P_0^2}.
$$

The susceptibility along $P$ is its inverse divided by $\varepsilon_0$:

$$
\chi=\frac{P_0^2}{8\varepsilon_0U_0}\approx56 .
$$

This number has a use. The three data $\sigma,\xi,P_0$ fix the three parameters $U_0,g,P_0$, so the inversion cannot confirm the quartic form. An independent susceptibility, taken in the same mechanical state and without the electronic background, would test it within the continuum model. So would an accurate full profile: the first integral makes $U$ proportional to $(dP/dx)^2$, so within the continuum model an exact tanh implies the quartic well between $-P_0$ and $P_0$, whereas a fitted length alone does not.

## Comparison with the estimate

The scaling estimate gave $U_0\approx\sigma/(4\xi)$ and $g\approx\sigma\xi/(2P_0^2)$. Both are $2/3$ of the exact continuum results. The factor can be traced. The ramp charges the full barrier over the width $2\xi$, a local energy of $2U_0\xi$. The true profile has the local energy

$$
\int_{-\infty}^{\infty}U\,dx=\frac43U_0\xi=\frac23(2U_0\xi).
$$

The gradient energy is overestimated in the same ratio: the ramp gives $gP_0^2/\xi$, whereas the tanh gives $(g/2)(P_0/\xi)^2(4\xi/3)=2gP_0^2/(3\xi)$. An estimate that makes the wall too costly for given parameters needs smaller parameters to reproduce a given $\sigma$.

## How far the inferred barrier can be trusted

### Another shape of the well

Let the well be $U=U_0(1-p^2)^2(1+cp^2)$. For $0<c\le2$ it has the same minima and the same barrier, still at $P=0$, but a sextic term. The first integral still gives $dP/dx=\sqrt{2U/g}$, and at the centre $P_0/\xi=\sqrt{2U_0/g}$ if $\xi$ is now defined by the central slope. Changing the integration variable from $x$ to $P$,

$$
\sigma=\int2U\,dx=\int_{-P_0}^{P_0}\sqrt{2gU}\,dP
=2U_0\xi\,I(c),
$$

$$
I(c)=\int_{-1}^{1}(1-p^2)\sqrt{1+cp^2}\,dp .
$$

The last form uses $P_0\sqrt{2gU_0}=2U_0\xi$, which follows from the central slope. For $c=0$, $I=4/3$ and the quartic result returns.

As an illustration take $c=1$, for which $U/U_0=1-p^2-p^4+p^6$. The quartic coefficient is negative, as in Landau models of first-order transitions. Quadrature gives $I(1)=1.455$, and the barrier becomes $\sigma/(2\xi I)=149\ \mathrm{MJ/m^3}$, 8% below the quartic value.

The profile is no longer a tanh, so the meaning of its length must be stated. An unweighted least-squares tanh fit to the numerically relaxed profile has a length 0.913 times the slope length. If 0.3 nm is the fitted length, the slope length is $0.3/0.913=0.329$ nm and the barrier falls to $136\ \mathrm{MJ/m^3}$, 16% below the quartic value. At $c=2$ the corresponding reductions are 15% and 27%, so the case $c=1$ is not a bound on the effect of the well shape. Nor is the direction fixed: $c=-0.5$ raises the barrier by 6% for the slope length and 13% for the fitted length, although such a well needs a higher-order term to stay bounded at large $P$. The susceptibility is far more sensitive than the barrier, because the stiffness at the minimum becomes $8(1+c)U_0/P_0^2$. With the slope length, $\chi$ is 30 for $c=1$, 22 for $c=2$ and 105 for $c=-0.5$, against 56 for the quartic well. The reversal field is 3.3, 3.9 and 3.4 MV/cm in the same three cases.

### A lattice instead of a continuum

The wall length is smaller than a typical perovskite lattice constant. For planes a distance $a$ apart, replace the integral by

$$
\sigma=a\sum_n\left[U_0(1-p_n^2)^2
+\frac{gP_0^2}{2a^2}(p_{n+1}-p_n)^2\right].
$$

Setting the derivative with respect to $p_n$ to zero gives

$$
\frac{gP_0^2}{a^2}(p_{n+1}-2p_n+p_{n-1})
=-4U_0p_n(1-p_n^2),
$$

which was solved by Newton's method with $a=0.39$ nm. First keep the continuum values of $U_0$ and $g$, and centre the wall midway between two planes. The energy is then $0.112\ \mathrm{J/m^2}$ instead of 0.13. The length deduced from the first plane, $(a/2)/\operatorname{artanh}p_1$, is 0.22 nm instead of 0.3 nm. The continuum parameters do not reproduce the data on this lattice.

Now refit both parameters. The first plane must have $p_1=\tanh(0.195/0.3)=0.572$, and the energy must be $0.13\ \mathrm{J/m^2}$. The result is

$$
U_0=135\ \mathrm{MJ/m^3},\qquad
g=6.2\times10^{-11}\ \mathrm{J\,m^3/C^2}.
$$

Relative to the continuum values, the barrier is 17% lower and the gradient coefficient 36% higher. With these refitted parameters held fixed, a wall centred on a plane costs $5\ \mathrm{mJ/m^2}$ more than one centred between planes. The continuum model has no such pinning energy, because there the wall can be shifted at no cost.

These numbers depend on how the length is read on the lattice. A least-squares tanh fit over all planes gives $U_0=138\ \mathrm{MJ/m^3}$, $g=6.1\times10^{-11}\ \mathrm{J\,m^3/C^2}$ and a pinning energy of $6\ \mathrm{mJ/m^2}$. Matching the central slope instead, $2p_1/a=1/\xi$, gives $159\ \mathrm{MJ/m^3}$, only 2% below the continuum value, with $g=5.7\times10^{-11}\ \mathrm{J\,m^3/C^2}$ and $11\ \mathrm{mJ/m^2}$. The chain has one variable per plane and couples nearest neighbours only, so its pinning energy is not a prediction for a real crystal.

### The elastic state

The polarization strains the crystal. Let a stress-free state have strains $Q_{11}P^2$ along $z$ and $Q_{12}P^2$ along $x$ and $y$. Across a flat wall the displacement must remain continuous, so the tangential strains keep their domain values $Q_{11}P_0^2$ and $Q_{12}P_0^2$ even where $P=0$. The normal strain can adjust, and force balance keeps the normal stress at its domain value, zero.

The tangential strains therefore differ from their stress-free values by

$$
e_z=Q_{11}(P_0^2-P^2),\qquad e_y=Q_{12}(P_0^2-P^2).
$$

With zero normal stress and cubic compliances, $e_y=s_{11}\tau_y+s_{12}\tau_z$ and $e_z=s_{12}\tau_y+s_{11}\tau_z$. Solving for the stresses,

$$
\tau_y=\frac{s_{11}e_y-s_{12}e_z}{s_{11}^2-s_{12}^2},\qquad
\tau_z=\frac{s_{11}e_z-s_{12}e_y}{s_{11}^2-s_{12}^2}.
$$

The elastic energy $(\tau_ye_y+\tau_ze_z)/2$ is then $W(1-p^2)^2$, with

$$
W=P_0^4\,\frac{s_{11}(Q_{11}^2+Q_{12}^2)-2s_{12}Q_{11}Q_{12}}
{2(s_{11}^2-s_{12}^2)} .
$$

It has the same shape as the quartic well, so the wall data cannot separate the two. The inferred barrier is $U_0=U_{\rm free}+W$, where $U_{\rm free}$ belongs to a crystal whose strain relaxes at every $P$. The reversal field and susceptibility found above likewise refer to fixed tangential strains.

Take rough values for lead titanate: $Q_{11}=0.09$ and $Q_{12}=-0.026\ \mathrm{m^4/C^2}$, $s_{11}=8$ and $s_{12}=-2.5\ \mathrm{TPa^{-1}}$. The domain strains are 5.8% along $P$ and $-1.7$% across it, and $W\approx207\ \mathrm{MJ/m^3}$. This exceeds the inferred $U_0$ by 28%. Subtraction would give $U_{\rm free}\approx-45\ \mathrm{MJ/m^3}$, which would place the unpolarized free crystal below the domains in energy. That contradicts the assumption of stable domains. The rough constants, linear elasticity and the continuum quartic inference are thus not mutually consistent here, and no free-crystal barrier can be extracted. The lattice refit lowers $U_0$ and does not remove the conflict. The conflict is, however, sensitive to the rough inputs. $W$ scales as $P_0^4$ while $U_0$ does not depend on $P_0$, so at $P_0=0.75\ \mathrm{C/m^2}$ one finds $W\approx160\ \mathrm{MJ/m^3}$, just below $U_0$. The strains above also imply an axial ratio of 1.075, whereas the cell used below has $0.41/0.39=1.051$. Scaling both strains to that ratio gives $W\approx97$ and $U_{\rm free}\approx+66\ \mathrm{MJ/m^3}$. What survives is that $W$ is comparable to $U_0$, so not even the sign of the difference is fixed by these constants.

## The numbers beside a real material

The data lie in the regime of lead titanate, which has a polarization of roughly $0.8\ \mathrm{C/m^2}$ and 180-degree walls about one lattice constant wide. With rough cell edges of 0.39, 0.39 and 0.41 nm, the cell volume is $0.0624\ \mathrm{nm^3}$, and the continuum barrier is 63 meV per cell. The thermal energy at 300 K is 26 meV. The barrier per cell is not an activation energy for switching, since neighbouring cells are coupled and a reversed nucleus contains many of them. Landau coefficients also depend on temperature, so parameters from a zero-temperature calculation should not be carried to room temperature unchanged. Real devices need not reverse uniformly: nucleation at defects and electrodes, followed by wall motion, can bring the switching field far below $E_{\rm rev}$, by an amount this model cannot give. Rotated polarization components and flexoelectric coupling are also left out.

For the stated continuum quartic wall, the answers are $U_0=162.5\ \mathrm{MJ/m^3}$ and $g=4.57\times10^{-11}\ \mathrm{J\,m^3/C^2}$. As material parameters they deserve less precision: the sextic example with $c=1$ and the lattice refit, each treated separately, lower the barrier by 2 to 17%, depending on how the wall length is defined, a larger sextic term lowers it further while a negative one raises it, and the elastic constraint prevents its use for a free crystal.
